# Camel's-back density of states and effective density in 6H-SiC

The lowest conduction band of 6H-SiC is modelled here near the M points of its hexagonal Brillouin zone. Along M-L, which is parallel to the $c$ axis, the band has a shallow minimum on each side of M. This is a camel's back, and M is the low pass between the two wells. The algebra uses atomic units ($\hbar=m_0=1$), and energy is measured from the band minimum:

$$E(\mathbf k)=\frac{k_x^2}{2m_1}+\frac{k_y^2}{2m_2}+f(k_z),\qquad f(k_z)=\Delta\left(1-\frac{k_z^2}{k_0^2}\right)^2 .$$

All components of $\mathbf k$ are measured from M, with $k_z$ along M-L. The in-plane masses are constant, and the in-plane and axial energies simply add. Write $m=\sqrt{m_1m_2}$, $\tau=k_BT$ and $b=\Delta/\tau$.

The numerical case uses rough round parameters in the regime of 6H-SiC: $c=15.1$ Å, $m_1=0.75$, $m_2=0.25$, $\Delta=0.005$ eV, and $k_0$ at 0.45 of the distance from M to L.

## (a) How many minima are there, and what is their axial mass?

**Solution.** The zone has six side faces with an M point at the centre of each. Opposite faces differ by a reciprocal lattice vector, so three M points are inequivalent. The half ellipse of states inside one face joins the half inside the opposite face to make a whole one. Through each M runs a full line L-M-L, from $k_z=-\pi/c$ to $\pi/c$, and it contains both minima $\pm k_0$. There are therefore six minima in all.

Differentiating $f$ twice gives

$$f'=-\frac{4\Delta k_z}{k_0^2}\left(1-\frac{k_z^2}{k_0^2}\right),\qquad f''=-\frac{4\Delta}{k_0^2}+\frac{12\Delta k_z^2}{k_0^4}.$$

At M, $f''=-4\Delta/k_0^2$ is negative while both in-plane curvatures are positive, so M is a saddle at energy $\Delta$. At $k_z=\pm k_0$, $f''=8\Delta/k_0^2$, and the axial mass is

$$m_3=\frac1{f''(k_0)}=\frac{k_0^2}{8\Delta}.$$

For the example, M-L has length 0.2081 Å$^{-1}$, so $k_0=0.45\times0.2081=0.0936$ Å$^{-1}$, and $m_3=1.67$. The heavy axial mass reflects the low barrier.

## (b) Find the density of states $D(E)$ per unit volume.

**Solution.** At fixed $k_z$, the states with in-plane energy below $\varepsilon$ fill an ellipse of semi-axes $\sqrt{2m_1\varepsilon}$ and $\sqrt{2m_2\varepsilon}$. Its area is $2\pi m\varepsilon$. Dividing by $(2\pi)^2$ gives $m\varepsilon/2\pi$ states per unit area and spin, hence a constant in-plane density of states $m/2\pi$.

A given $k_z$ contributes once $E>f(k_z)$. With two spins and three M points,

$$D(E)=2\cdot3\int_{f(k_z)<E}\frac{dk_z}{2\pi}\,\frac{m}{2\pi}=\frac{3m}{2\pi^2}\,L(E),$$

where $L(E)$ is the total length of $k_z$ with $f(k_z)<E$.

Let $x=k_z/k_0$ and $s=\sqrt{E/\Delta}$. The condition is $|1-x^2|<s$, or $1-s<x^2<1+s$. For $s<1$ this leaves two separate intervals, each of length $k_0(\sqrt{1+s}-\sqrt{1-s})$. For $s>1$ the lower condition is empty and a single interval of length $2k_0\sqrt{1+s}$ remains. Thus

$$D(E)=\frac{3mk_0}{\pi^2}\times\begin{cases}\sqrt{1+s}-\sqrt{1-s}, & E<\Delta,\\ \sqrt{1+s}, & E>\Delta.\end{cases}$$

The quartic has been continued past L, where it has reached 0.0775 eV. Part (g) gives the size of this liberty.

As a test, states were counted on a three-dimensional grid of $\mathbf k$ in the energy windows 0 to $\Delta/2$, $\Delta/2$ to $\Delta$, and $\Delta$ to $3\Delta$. The largest difference from the integrated formula was 0.002 %.

## (c) Examine $D$ near the minimum, at the saddle and far above it. Where does it exceed the parabolic result?

**Solution.** For small $s$, $\sqrt{1\pm s}=1\pm s/2-s^2/8\pm s^3/16+\dots$. The even terms cancel in the difference:

$$D\simeq\frac{3mk_0}{\pi^2}\,s\left(1+\frac{s^2}{8}\right)=D_{\rm par}(E)\left(1+\frac{E}{8\Delta}\right),\qquad D_{\rm par}=\frac{3mk_0}{\pi^2}\sqrt{\frac E\Delta}.$$

$D_{\rm par}$ is the usual density of six ellipsoidal valleys. With $m_d^3=m_1m_2m_3$, one has $m_d^{3/2}=m\sqrt{m_3}=mk_0/\sqrt{8\Delta}$, and $6\sqrt2\,m_d^{3/2}\sqrt E/\pi^2$ reduces to the same expression.

Just below the saddle put $E=\Delta-\eta$. Then $s\simeq1-\eta/2\Delta$ and

$$D\simeq\frac{3mk_0}{\pi^2}\left[\sqrt2-\sqrt{\frac{\eta}{2\Delta}}\right].$$

The slope becomes infinite as $\eta\to0$. Just above the saddle, differentiating $\sqrt{1+s}$ gives the finite slope $(3mk_0/\pi^2)/(4\sqrt2\,\Delta)$. $D$ is continuous but has a one-sided cusp.

This was tested on the roots of the quartic. When the distance from the saddle grew from $0.25\times10^{-4}\Delta$ to $10^{-4}\Delta$, the change in $L$ grew by a factor of 2.003 below it and a factor of 4.000 above it, as a square root and a straight line require.

Far above the saddle $\sqrt{1+s}\to\sqrt s$, so $D\propto E^{1/4}$.

To compare with the parabola, drop the common prefactor. For $s<1$,

$$\left(\sqrt{1+s}-\sqrt{1-s}\right)^2=2-2\sqrt{1-s^2}\ge s^2,$$

because $\sqrt{1-s^2}\le1-s^2/2$. Here $D\ge D_{\rm par}$. For $s>1$, the condition $\sqrt{1+s}>s$ means $s^2-s-1<0$, or $s<(1+\sqrt5)/2$. The camel's back therefore has a larger density of states than the parabola up to $E=2.62\Delta$, which is 0.013 eV here, and a smaller one above.

At the saddle $D=2.29\times10^{-3}$ eV$^{-1}$ Å$^{-3}$ against a parabolic $1.62\times10^{-3}$, a ratio of $\sqrt2$. At 0.05 eV the order is reversed: $3.30\times10^{-3}$ against $5.11\times10^{-3}$.

## (d) Find the effective density $N_c(T)$ in closed form.

**Solution.** Let $\mu$ be the Fermi level measured from the band minimum. When it lies several $\tau$ below the minimum, the occupation is $e^{(\mu-E)/\tau}$, and $n=N_ce^{\mu/\tau}$ with

$$N_c=\int_0^\infty D(E)e^{-E/\tau}dE .$$

Insert $D$ as an integral over $k_z$ and do the energy integral first. Since $\int_f^\infty e^{-E/\tau}dE=\tau e^{-f/\tau}$,

$$N_c=\frac{3m\tau}{2\pi^2}\int_{-\infty}^{\infty}e^{-f(k_z)/\tau}dk_z=\frac{3m\tau k_0}{2\pi^2}J(b),\qquad J(b)=\int_{-\infty}^\infty e^{-b(1-x^2)^2}dx .$$

To evaluate $J$, set $z=b/2$, $y=1-x^2$, $w=2y^2-1$ and

$$G(z)=e^{z}J(2z)=\int_{-\infty}^\infty e^{-zw}dx .$$

$G$ obeys the modified Bessel equation of order $1/4$. Differentiating under the integral gives

$$z^2G''+zG'-\left(z^2+\tfrac1{16}\right)G=\int\left[z^2(w^2-1)-zw-\tfrac1{16}\right]e^{-zw}dx .$$

The integrand is the derivative of $Fe^{-zw}$ with $F=-\tfrac12zxy(1+y)-\tfrac1{16}x$. To see this, use $y'=-2x$, $w'=-8xy$ and $x^2=1-y$:

$$F'=-\tfrac z2(5y^2-y-2)-\tfrac1{16},$$
$$-zw'F=8zxyF=-4z^2y^2(1-y^2)-\tfrac z2(y-y^2).$$

In the sum, the $z^2$ term is $4y^2(y^2-1)=w^2-1$, and the $z$ term is $-\tfrac12(4y^2-2)=-w$, as needed. Since $Fe^{-zw}$ vanishes at both ends, the integral is zero.

Hence $G=c_-I_{-1/4}(z)+c_+I_{1/4}(z)$, and small $b$ fixes the constants. With $x=b^{-1/4}v$,

$$J=e^{-b}b^{-1/4}\int e^{-v^4}\left(1+2\sqrt b\,v^2+\dots\right)dv=e^{-b}\left[\tfrac12\Gamma(\tfrac14)b^{-1/4}+\Gamma(\tfrac34)b^{1/4}+\dots\right],$$

where the substitution $u=v^4$ gave $\int e^{-v^4}dv=\tfrac12\Gamma(\tfrac14)$ and $\int v^2e^{-v^4}dv=\tfrac12\Gamma(\tfrac34)$ over the whole line.

The Bessel series start as $I_\nu(z)\simeq(b/4)^\nu/\Gamma(1+\nu)$. Matching $b^{-1/4}$ gives $c_-\sqrt2/\Gamma(\tfrac34)=\tfrac12\Gamma(\tfrac14)$. Matching $b^{1/4}$ gives $c_+/[\sqrt2\,\Gamma(\tfrac54)]=\Gamma(\tfrac34)$. With $\Gamma(\tfrac14)\Gamma(\tfrac34)=\pi\sqrt2$ and $\Gamma(\tfrac54)=\tfrac14\Gamma(\tfrac14)$, both constants equal $\pi/2$. Therefore

$$J(b)=\frac\pi2e^{-b/2}\left[I_{-1/4}\!\left(\frac b2\right)+I_{1/4}\!\left(\frac b2\right)\right].$$

A direct Boltzmann sum over a three-dimensional $\mathbf k$ grid agreed with this $N_c$ to within one part in $10^7$ at 30, 100, 300 and 600 K.

## (e) Compare $N_c$ with the three-halves law at low and high temperature.

**Solution.** Near $x=1$ put $x=1+u$, so that $(1-x^2)^2\simeq4u^2$. Each well gives $\int e^{-4bu^2}du=\tfrac12\sqrt{\pi/b}$, and the two together give $J\simeq\sqrt{\pi/b}$. Then

$$N_{\rm par}=\frac{3m\tau k_0}{2\pi^2}\sqrt{\frac{\pi\tau}\Delta}=12\left(\frac{m_d\tau}{2\pi}\right)^{3/2}\propto T^{3/2}.$$

This is the standard six-valley result. Anisotropic masses and several valleys alter its prefactor but leave its power alone. The departure is contained in

$$R=\frac{N_c}{N_{\rm par}}=J(b)\sqrt{\frac b\pi},$$

which depends on temperature through $\tau/\Delta$.

For $\tau\ll\Delta$, use $D\simeq D_{\rm par}(1+E/8\Delta)$ from part (c). With weight $\sqrt E\,e^{-E/\tau}$ the mean energy is $3\tau/2$, so

$$R\simeq1+\frac{3\tau}{16\Delta}.$$

The parabolic law at first gives too few states. For $\tau\gg\Delta$, the leading term of $J$ gives

$$N_c\simeq\frac{3m\tau k_0}{4\pi^2}\Gamma(\tfrac14)\left(\frac\tau\Delta\right)^{1/4}\propto T^{5/4},\qquad R\simeq\frac{\Gamma(1/4)}{2\sqrt\pi}\,b^{1/4}\to0 .$$

Both trends follow from part (c), since $R$ is the thermal average of $D/D_{\rm par}$ with weight $D_{\rm par}e^{-E/\tau}$. For $\tau\ll\Delta$ the surplus comes from the anharmonic shape of the wells just above their bottoms. The larger surplus around the saddle takes over well before $\tau$ reaches $\Delta$: at $\tau=0.3\Delta$, energies between $\Delta/2$ and $3\Delta/2$ already supply about 70 % of $R-1$. Hot electrons sample energies where the quartic walls enclose less $k_z$ than the continued parabolas would.

In the example $R$ rises to 1.13 at 38 K, returns to 1 at 121 K and has fallen to 0.80 at 300 K. Agreement at 121 K is a crossing, not a sign that the parabolic law holds there.

## (f) What power of temperature does $N_c$ follow locally?

**Solution.** Define $p=d\ln N_c/d\ln T$. The prefactor $\tau$ contributes 1. Since $b\propto1/T$,

$$p=1-b\,\frac{d\ln J}{db}=1+b\left\langle(1-x^2)^2\right\rangle=1+\frac{\langle f\rangle}\tau,$$

where the average has weight $e^{-f/\tau}$. A harmonic well has $\langle f\rangle=\tau/2$, hence $3/2$. The power is a direct measure of the mean axial energy.

An integration by parts shows how it moves. From $\int x\,\frac{d}{dx}e^{-f/\tau}dx=-\int e^{-f/\tau}dx$ follows $\langle xf'(x)\rangle=\tau$, or $4\Delta\langle x^4-x^2\rangle=\tau$. Eliminating $\langle x^4\rangle$ from $\langle f\rangle=\Delta\langle1-2x^2+x^4\rangle$ gives

$$p=\frac54+b\left(1-\langle x^2\rangle\right).$$

So $p$ falls below $5/4$ once the electrons spread so far that $\langle x^2\rangle>1$.

For computation, write $S=I_{-1/4}(z)+I_{1/4}(z)$, so that $p=1+z-zS'/S$. The relations $I_\nu'=I_{\nu+1}+(\nu/z)I_\nu$ for $\nu=-1/4$ and $I_\nu'=I_{\nu-1}-(\nu/z)I_\nu$ for $\nu=1/4$ give $zS'=z(I_{3/4}+I_{-3/4})-S/4$, and

$$p=\frac54+z\left[1-\frac{I_{3/4}(z)+I_{-3/4}(z)}{I_{1/4}(z)+I_{-1/4}(z)}\right].$$

At low temperature $p=3/2+d\ln R/d\ln T\simeq3/2+3\tau/16\Delta$. At high temperature, part (d) gives $\ln J=\text{const}-\tfrac14\ln b+2\gamma\sqrt b+O(b)$ with $\gamma=\Gamma(\tfrac34)/\Gamma(\tfrac14)\simeq0.34$, so

$$p\simeq\frac54-\gamma\sqrt b .$$

The limit $5/4$ is approached from below. In the example $p$ starts at 1.5, reaches 1.58 at 17 K, passes 1.5 at 38 K, where $R$ is greatest, and is 1.23 at 300 K. Its minimum, 1.21, lies near 890 K. At so high a temperature the states beyond L are no longer negligible in the quartic model, and that minimum is a property of the model curve rather than a prediction for the crystal.

The power also depends on the reference energy. If the Fermi level is measured from M instead, $\mu=\mu_M+\Delta$ and the prefactor of $e^{\mu_M/\tau}$ is $N_ce^{b}$. Its local power is $p-b$, which at 300 K is $1.2266-0.1934=1.033$. A stated effective density needs its band edge stated too.

## (g) Evaluate $N_c$ at 300 K and 600 K, and judge the model.

**Solution.** The barrier corresponds to $\Delta/k_B=58.0$ K, so $b=58.0/300=0.193$ at room temperature. The electrons are far outside the regime $\tau\ll\Delta$. The parabolic value is $8.425\times10^{19}$ cm$^{-3}$, and

$$N_c(300\ \text K)=0.801\times8.425\times10^{19}=6.75\times10^{19}\ \text{cm}^{-3}=6.75\times10^{-5}\ \text{Å}^{-3}.$$

Relative to the camel's-back result, the parabolic law is 25 % too high. At 600 K the model gives $1.57\times10^{20}$ cm$^{-3}$. Scaling the correct 300 K value by $2^{3/2}=2.83$ gives $1.91\times10^{20}$ cm$^{-3}$, which is 22 % too high. Fitting the prefactor at one temperature does not repair the power. The size of this error depends on the band shape away from the wells. Cutting the quartic off at L raises it to about 25 %. The cosine curve defined below, continued past L to $k_z=\pm2\pi/c$, lowers it to 18 %, with $p=1.26$ at 300 K and 1.28 at 600 K. The $T^{5/4}$ limit and the dip of $p$ below $5/4$ belong to the quartic walls. What carries over is a power well below $3/2$.

The neglected effects change $N_c$ at 300 K as follows.

- **Barrier height.** With $k_0$ held fixed, halving $\Delta$ raises $N_c$ by 16 %, and doubling it lowers $N_c$ by 16 %. The axial mass changes with $\Delta$ in this comparison.
- **Band shape.** Replace $f$ by $\Delta[(\cos\theta-\cos\theta_0)/(1-\cos\theta_0)]^2$, where $\theta=ck_z/2$ and $\theta_0=ck_0/2$. The barrier and minima stay in place. With both curves cut off at L, $N_c$ rises by 4.7 %.
- **States beyond L.** In the quartic they supply 0.4 % of $N_c$ at 300 K and 2.6 % at 600 K. These shares depend on the band shape: the cosine curve above, continued from L to $k_z=\pm2\pi/c$, gives 2.0 % and 8.2 %. In the crystal the lowest band ends at L, where a second band joins it, so the continuation is only a rough stand-in for that second band.
- **In-plane nonparabolicity.** Suppose the in-plane energy $\varepsilon$ obeys $\varepsilon(1+\alpha\varepsilon)=k_x^2/2m_1+k_y^2/2m_2$. The in-plane density of states gains a factor $1+2\alpha\varepsilon$, whose thermal average is $1+2\alpha\tau$. An assumed $\alpha=0.3$ eV$^{-1}$ adds 1.6 %.
- **In-plane mass varying along M-L.** If $m$ exceeds its value at M by an amount proportional to $k_z^2$ that reaches 10 % at L, $N_c$ rises by $0.10\times0.45^2\langle x^2\rangle$. Part (f) gives $\langle x^2\rangle=1+(1.250-1.227)/0.193=1.12$, hence 2.3 %.
- **Degeneracy.** This affects the use of $N_c$, not its value. At $10^{19}$ electrons per cm$^3$ the Fermi level lies 0.0477 eV below the minimum, while the Boltzmann formula puts it at 0.0494 eV. Before rounding, the two levels differ by 0.00162 eV. At the true Fermi level the Boltzmann formula therefore overcounts electrons by $e^{0.00162/0.02585}-1$, about 6.5 %.

Set beside real 6H-SiC, the lattice period, the light and heavy in-plane masses and a barrier of a few thousandths of an eV are of the expected size, and an $N_c$ of some $10^{19}$ to $10^{20}$ cm$^{-3}$ at room temperature is reasonable. The barrier and the position of the minimum are both uncertain inputs. The 16 % shifts above show what a factor of two in the barrier does to $N_c$. At fixed $\Delta$, $N_c$ is proportional to $k_0$, so a relative error in the position of the minimum carries over in full. The nondegenerate assumption costs about 6.5 % at the electron density just considered, and more at higher densities.

The result enters dopant ionization directly. For a single donor level at depth $E_D$ below the minimum, with occupation factor $g$, the ratio of neutral to ionized donors is $N^0/N^+=g\,e^{(\mu+E_D)/\tau}$. Multiplying its inverse by $n=N_ce^{\mu/\tau}$ removes $\mu$:

$$\frac{nN^+}{N^0}=\frac{N_c}{g}\,e^{-E_D/\tau}.$$

At fixed $E_D$ and $g$, a parabolic $N_c$ that is 25 % too high makes this ionization product 25 % too high as well. That figure is for the model band; for the continued cosine curve, compared with its own parabola, it is about 22 %. Donors in real 6H-SiC sit on inequivalent lattice sites with different depths, and the relation then holds for each site separately. The numerical output lists the remaining values.

## Computed results

```
c axis: 15.1 angstrom; barrier: 0.005 eV
in-plane masses: 0.75, 0.25 m0; mean 0.4330 m0
M-L length: 0.2081 1/angstrom
minimum k0: 0.0936 1/angstrom (0.45 of M-L)
longitudinal mass at minimum: 1.670 m0
model energy at L: 0.0775 eV
barrier / kB: 58.0 K
largest error of state count: 0.002 %
density of states:
 E=0.0005 eV: 5.181e-04, parabolic 5.114e-04 1/(eV angstrom^3)
 E=0.0025 eV: 1.238e-03, parabolic 1.144e-03 1/(eV angstrom^3)
 E=0.0050 eV: 2.287e-03, parabolic 1.617e-03 1/(eV angstrom^3)
 E=0.0100 eV: 2.513e-03, parabolic 2.287e-03 1/(eV angstrom^3)
 E=0.0500 eV: 3.299e-03, parabolic 5.114e-03 1/(eV angstrom^3)
cusp ratios below, above: 2.003, 4.000
DOS powers low, high E: 0.5000, 0.2500
T (K), b, Nc (cm^-3), parabolic (cm^-3), ratio R, exponent p:
 30: 1.9341 3.003e+18 2.664e+18 1.1274 1.5408
 100: 0.5802 1.680e+19 1.621e+19 1.0364 1.3235
 300: 0.1934 6.749e+19 8.425e+19 0.8011 1.2266
 600: 0.0967 1.568e+20 2.383e+20 0.6581 1.2101
Nc at 300 K: 6.749e-05 1/angstrom^3
cold coefficient of kT/barrier: 0.1885
hot coefficient of sqrt(b): 0.3373
largest R: 1.1331 at 38.1 K
R = 1 again at 120.8 K
largest p: 1.5836 at 17.4 K
smallest p: 1.2083 at 886 K
T^1.5 from 300 to 600 K: 1.909e+20 cm^-3, error +21.7 %
neglected effects on Nc (300 K unless stated):
 tail beyond L: 0.38 %; at 600 K 2.63 %
 cosine shape, both cut at L: +4.7 %
 barrier 0.0025 eV, same k0: +16.2 %
 barrier 0.0100 eV, same k0: -15.7 %
 nonparabolicity 0.3 1/eV: +1.55 %
 in-plane mass +10 % at L: +2.27 %
Fermi level at 1e+19 cm^-3, 300 K, from minimum:
 Fermi statistics -0.0477 eV, Boltzmann -0.0494 eV
```
